# Tune-out wavelength between the rubidium D lines and its sensitivities: a numerical check

```python
"""Tune-out wavelength between the D lines of an alkali atom.

Result under test: the polarizability (atomic units)
  alpha(w) = (S1/3)*[w1/(w1^2-w^2) + R*w2/(w2^2-w^2)] + core
has one zero between the lines, given by a quadratic in w^2, with
closed-form sensitivities to R and core.
w1, w2: D1 and D2 angular frequencies; S1: D1 line strength;
R: ratio of D2 to D1 line strength; core: constant background.
Wavelengths are in vacuum and in nm. Inputs are rounded model values.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy"][0]
NM_AU = const.h * const.c / HARTREE * 1e9  # wavelength(nm)*frequency(au)

LAM1, LAM2 = 795.0, 780.0
S1, RATIO, CORE = 18.0, 2.0, 9.0


def alpha(lam, ratio=RATIO, s1=S1, core=CORE, lam1=LAM1, lam2=LAM2):
    """Polarizability as a sum over the two lines plus background."""
    w, total = NM_AU / lam, core
    for line, strength in ((lam1, s1), (lam2, ratio * s1)):
        wk = NM_AU / line
        total += strength / 3 * wk / (wk**2 - w**2)
    return total


def numeric_zero(**kw):
    """Zero between the lines by bracketing, without the quadratic."""
    lo = kw.get("lam2", LAM2) + 1e-3
    hi = kw.get("lam1", LAM1) - 1e-3
    return brentq(lambda lam: alpha(lam, **kw), lo, hi,
                  xtol=1e-12, rtol=1e-14)


def quadratic_zeros(ratio=RATIO, s1=S1, core=CORE):
    """Both zeros of the model, from the quadratic in w^2."""
    w1, w2, c = NM_AU / LAM1, NM_AU / LAM2, 3 * core / s1
    b = w1 + ratio * w2 + c * (w1**2 + w2**2)
    k = w1 * w2**2 + ratio * w2 * w1**2 + c * w1**2 * w2**2
    root = np.sqrt(b**2 - 4 * c * k)
    return (NM_AU / np.sqrt(2 * k / (b + root)),
            NM_AU / np.sqrt((b + root) / (2 * c)))


# Angular factors from explicit spin-orbit projectors.
# Orbital basis m = +1, 0, -1; spin basis up, down.
lz = np.diag([1.0, 0.0, -1.0])
lp = np.sqrt(2) * np.diag([1.0, 1.0], 1)
sz = np.diag([0.5, -0.5])
sp = np.array([[0.0, 1.0], [0.0, 0.0]])
ls = np.kron(lz, sz) + 0.5 * (np.kron(lp, sp.T) + np.kron(lp.T, sp))
proj = {"1/2": (0.5 * np.eye(6) - ls) / 1.5,
        "3/2": (ls + np.eye(6)) / 1.5}
for p in proj.values():
    assert np.allclose(p @ p, p)
dip = [np.kron(np.eye(3)[:, [q]], np.eye(2)) for q in range(3)]
dip_z = dip[1]
dip_x = (dip[2] - dip[0]) / np.sqrt(2)
dip_tilt = 0.6 * dip_z + 0.8 * dip_x
strength = {j: sum(np.trace(d.T @ p @ d) for d in dip)
            for j, p in proj.items()}
for j, p in proj.items():
    for d in (dip_z, dip_x, dip_tilt):
        assert np.allclose(d.T @ p @ d, strength[j] / 6 * np.eye(2))
ls_ratio = strength["3/2"] / strength["1/2"]
assert abs(ls_ratio - 2) < 1e-12
circ = {j: np.diag(dip[0].T @ p @ dip[0]) for j, p in proj.items()}
assert abs(circ["1/2"][0] - circ["1/2"][1]) > 0.1

# Light shift by Floquet diagonalization, core as a distant level.
FIELD = 4e-7
CORE_LEVEL = 1.0


def floquet_alpha(lam, ratio=RATIO):
    w = NM_AU / lam
    levels = np.array([0.0, NM_AU / LAM1, NM_AU / LAM2, CORE_LEVEL])
    d = np.zeros((4, 4))
    d[0, 1:] = np.sqrt([S1 / 6, ratio * S1 / 6, CORE * CORE_LEVEL / 2])
    d += d.T
    photons = np.arange(-2, 3)
    hop = np.diag(np.ones(4), 1) + np.diag(np.ones(4), -1)
    ham = np.kron(np.eye(5), np.diag(levels))
    ham += np.kron(np.diag(photons * w), np.eye(4))
    ham -= np.kron(hop, d) * FIELD / 2
    val, vec = np.linalg.eigh(ham)
    return -4 * val[np.argmax(np.abs(vec[8]))] / FIELD**2


for lam in (785.0, 793.0, 850.0):
    assert abs(floquet_alpha(lam) / alpha(lam) - 1) < 2e-4

# The zero: quadratic against bracketing and against Floquet.
lam_t, lam_upper = quadratic_zeros()
assert abs(lam_t - numeric_zero()) < 1e-8
assert LAM2 < lam_t < LAM1 and lam_upper < LAM2
assert abs(alpha(lam_upper)) < 1e-8
grid = np.linspace(LAM2 + 0.01, LAM1 - 0.01, 2000)
assert np.all(np.diff(alpha(grid)) < 0)
floquet_zero = {r: brentq(lambda lam: floquet_alpha(lam, r), 788, 792,
                          xtol=1e-8) for r in (RATIO, 1.9)}
# 0.05 pm allows for finite field, core dispersion and rounding.
for r, value in floquet_zero.items():
    assert abs(value - quadratic_zeros(ratio=r)[0]) < 5e-5

# Zero without core, its slope, and the first-order core shift.
w1, w2 = NM_AU / LAM1, NM_AU / LAM2
lam_0 = np.sqrt(LAM1 * LAM2 * (LAM2 + RATIO * LAM1)
                / (LAM1 + RATIO * LAM2))
assert abs(lam_0 - numeric_zero(core=0.0)) < 1e-8
slope_0 = (LAM1 * LAM2 * (LAM1**2 - LAM2**2)
           / (2 * lam_0 * (LAM1 + RATIO * LAM2)**2))
h = 1e-3
fd_0 = (numeric_zero(ratio=RATIO + h, core=0.0)
        - numeric_zero(ratio=RATIO - h, core=0.0)) / (2 * h)
assert abs(slope_0 / fd_0 - 1) < 1e-5
c = 3 * CORE / S1
dx = (-c * RATIO * w1 * w2 * (w2**2 - w1**2)**2
      / (w1 + RATIO * w2)**3)
core_first = -lam_0 * dx / (2 * (NM_AU / lam_0)**2)
core_shift = numeric_zero() - numeric_zero(core=0.0)
assert core_shift > 0 and abs(core_first / core_shift - 1) < 3e-3

# Rotating-wave estimate, checked on resonant terms alone.
lam_rwa = NM_AU * (1 + RATIO) / (RATIO * w1 + w2)
rwa_zero = brentq(lambda lam: 1 / (w1 - NM_AU / lam)
                  + RATIO / (w2 - NM_AU / lam), 781, 794, xtol=1e-11)
assert abs(lam_rwa - rwa_zero) < 1e-8
w_t = NM_AU / lam_t
counter = S1 / 6 * (1 / (w1 + w_t) + RATIO / (w2 + w_t))
assert counter > CORE and lam_0 - lam_rwa > core_shift

# Full sensitivities against finite differences of the numeric zero.
x = w_t**2
denom = w1 / (w1**2 - x)**2 + RATIO * w2 / (w2**2 - x)**2
pre = lam_t / (2 * x * denom)
slope_r = pre * w2 / (w2**2 - x)
slope_total = pre * (w2 / (w2**2 - x) + c / (1 + RATIO))
slope_core = pre * 3 / S1
fd_r = (numeric_zero(ratio=RATIO + h)
        - numeric_zero(ratio=RATIO - h)) / (2 * h)
total = S1 * (1 + RATIO)
fd_total = (numeric_zero(ratio=RATIO + h, s1=total / (1 + RATIO + h))
            - numeric_zero(ratio=RATIO - h,
                           s1=total / (1 + RATIO - h))) / (2 * h)
fd_core = (numeric_zero(core=CORE + 0.5)
           - numeric_zero(core=CORE - 0.5))
assert abs(slope_r / fd_r - 1) < 1e-5
assert abs(slope_total / fd_total - 1) < 1e-5
assert abs((slope_total - slope_r) / (fd_total - fd_r) - 1) < 0.02
assert abs(slope_core / fd_core - 1) < 1e-4
simple_slope = (LAM1 - LAM2) / (1 + RATIO)**2
assert abs(simple_slope / slope_r - 1) < 0.03


def ratio_from_zero(lam, core=CORE):
    y = (NM_AU / lam)**2
    return -(w2**2 - y) / w2 * (w1 / (w1**2 - y) + 3 * core / S1)


# Recover the ratio from zeros found by diagonalization.
for r, value in floquet_zero.items():
    assert abs(ratio_from_zero(value) - r) < 5e-5
dr_pm = ratio_from_zero(lam_t + 1e-3) - RATIO
dr_core = ratio_from_zero(lam_t, CORE + 1) - RATIO
assert abs(dr_pm * slope_r / 1e-3 - 1) < 1e-3
assert abs(dr_core * slope_r / -slope_core - 1) < 1e-3

d_lam1 = (numeric_zero(lam1=LAM1 + 0.01)
          - numeric_zero(lam1=LAM1 - 0.01)) / 0.02
d_lam2 = (numeric_zero(lam2=LAM2 + 0.01)
          - numeric_zero(lam2=LAM2 - 0.01)) / 0.02
alpha_slope = (alpha(lam_t + 1e-4) - alpha(lam_t - 1e-4)) / 0.2
lam_199 = numeric_zero(ratio=1.99)

print(f"D1 wavelength (input): {LAM1:.1f} nm")
print(f"D2 wavelength (input): {LAM2:.1f} nm")
print(f"D1 line strength S1 (input): {S1:.1f} a.u.")
print(f"strength ratio R (input): {RATIO:.2f}")
print(f"core polarizability (input): {CORE:.1f} a.u.")
print(f"D1 frequency: {w1:.8f} a.u.")
print(f"D2 frequency: {w2:.8f} a.u.")
print(f"scaled core c = 3 core/S1: {c:.3f} a.u.")
print(f"ratio from common radial function: {ls_ratio:.6f}")
print("linear-light weights j=1/2, 3/2: "
      f"{strength['1/2']/6:.6f}, {strength['3/2']/6:.6f}")
for i, name in enumerate(("up", "down")):
    print(f"circular-light weights, spin {name}, j=1/2, 3/2: "
          f"{circ['1/2'][i]:.6f}, {circ['3/2'][i]:.6f}")
print(f"static polarizability of model: {alpha(1e12):.2f} a.u.")
print(f"zero, resonant terms only: {lam_rwa:.4f} nm")
print(f"zero, both lines in full, no core: {lam_0:.4f} nm")
print(f"tune-out wavelength with core: {lam_t:.4f} nm")
print(f"tune-out frequency: {w_t:.8f} a.u.")
print(f"tune-out frequency, converted: {const.c/lam_t/1e3:.4f} THz")
print(f"tune-out from Floquet: {floquet_zero[RATIO]:.4f} nm")
print(f"other zero of quadratic: {lam_upper:.1f} nm")
print(f"counter-rotating background: {counter:.2f} a.u.")
print(f"counter-rotating shift: {(lam_0-lam_rwa)*1e3:.2f} pm")
print(f"core shift, exact: {core_shift*1e3:.3f} pm")
print(f"core shift, first order: {core_first*1e3:.3f} pm")
print(f"simple estimate of dlambda/dR: {simple_slope:.4f} nm")
print(f"dlambda/dR without core: {slope_0:.5f} nm")
print(f"dlambda/dR at fixed S1: {slope_r:.5f} nm")
print(f"dlambda/dR at fixed S1+S2: {slope_total:.5f} nm")
print(f"dlambda/dcore: {slope_core*1e3:.4f} pm per a.u.")
print(f"dlambda/dlambda1: {d_lam1:.4f}")
print(f"dlambda/dlambda2: {d_lam2:.4f}")
print(f"dalpha/dlambda at tune-out: {alpha_slope:.3f} a.u. per pm")
print(f"tune-out for R = 1.99: {lam_199:.4f} nm")
print(f"shift from R = 2 to 1.99: {(lam_199-lam_t)*1e3:.2f} pm")
print(f"change in inferred R per +1 pm: {dr_pm:.3e}")
print(f"change in inferred R per +1 a.u. core: {dr_core:.3e}")
print("checks complete")
```

Running it gives:

```
D1 wavelength (input): 795.0 nm
D2 wavelength (input): 780.0 nm
D1 line strength S1 (input): 18.0 a.u.
strength ratio R (input): 2.00
core polarizability (input): 9.0 a.u.
D1 frequency: 0.05731239 a.u.
D2 frequency: 0.05841455 a.u.
scaled core c = 3 core/S1: 1.500 a.u.
ratio from common radial function: 2.000000
linear-light weights j=1/2, 3/2: 0.333333, 0.666667
circular-light weights, spin up, j=1/2, 3/2: 0.000000, 1.000000
circular-light weights, spin down, j=1/2, 3/2: 0.666667, 0.333333
static polarizability of model: 319.12 a.u.
zero, resonant terms only: 789.9363 nm
zero, both lines in full, no core: 789.9682 nm
tune-out wavelength with core: 789.9718 nm
tune-out frequency: 0.05767719 a.u.
tune-out frequency, converted: 379.4977 THz
tune-out from Floquet: 789.9718 nm
other zero of quadratic: 131.8 nm
counter-rotating background: 77.77 a.u.
counter-rotating shift: 31.85 pm
core shift, exact: 3.672 pm
core shift, first order: 3.674 pm
simple estimate of dlambda/dR: 1.6667 nm
dlambda/dR without core: 1.67191 nm
dlambda/dR at fixed S1: 1.67007 nm
dlambda/dR at fixed S1+S2: 1.67129 nm
dlambda/dcore: 0.4079 pm per a.u.
dlambda/dlambda1: 0.6629
dlambda/dlambda2: 0.3371
dalpha/dlambda at tune-out: -2.452 a.u. per pm
tune-out for R = 1.99: 789.9551 nm
shift from R = 2 to 1.99: -16.76 pm
change in inferred R per +1 pm: 5.989e-04
change in inferred R per +1 a.u. core: -2.442e-04
checks complete
```
